# Radical decay length in a long Knudsen pore: two derivations: verification in Python

```python
"""Radical penetration into a long Knudsen pore with wall recombination.

Result under test: for small loss probability r per wall hit, diffuse walls
and free-molecular flow in a cylinder of diameter d, the wall flux decays as
exp(-x/lam), lam = d/sqrt(3 r), between the mouth region and a deep algebraic
tail J/J0 -> d^3/(8 r x^3).
Symbols: x depth, L hole depth, J wall impingement flux, J0 flux entering the
mouth, v mean speed, D diffusivity. Lengths are in units of d unless named nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.linalg import solve_toeplitz


def decay_length(r):
    return 1.0 / np.sqrt(3.0 * r)


def passage(x):
    """Fraction of diffuse emission from a disc that passes depth x unhit."""
    return 1.0 / (np.sqrt(1.0 + x * x) + x) ** 2


def cell_tables(length, h):
    """Cell-averaged wall-to-wall exchange and direct mouth-to-wall flux."""
    n = int(round(length / h))
    f = passage(h * np.arange(n + 1))
    exchange = np.empty(n)
    exchange[0] = (2 * h + f[1] - 1) / (2 * h)
    exchange[1:] = (f[2:] - 2 * f[1:-1] + f[:-2]) / (4 * h)
    direct = (f[:-1] - f[1:]) / (4 * h)
    centres = h * (np.arange(n) + 0.5)
    return centres, exchange, direct


def open_pore(r, length, h=0.1):
    """Integral-equation wall flux J/J0; vacuum at the far end."""
    x, exchange, direct = cell_tables(length, h)
    column = -(1 - r) * exchange
    column[0] += 1
    return x, solve_toeplitz(column, direct)


def closed_hole(r, length, h=0.05):
    """Integral-equation wall and floor flux; floor flux taken as uniform."""
    x, exchange, direct = cell_tables(length, h)
    column = -(1 - r) * exchange
    column[0] += 1
    from_floor = direct[::-1]
    sol = solve_toeplitz(column, np.column_stack([direct, from_floor]))
    to_floor = 4 * h * from_floor
    floor = (passage(length) + (1 - r) * to_floor @ sol[:, 0]) / (
        1 - (1 - r) ** 2 * to_floor @ sol[:, 1])
    return x, sol[:, 0] + (1 - r) * floor * sol[:, 1], floor


def diffusion_hole(x, r, length):
    lam = decay_length(r)
    bottom = np.cosh(length / lam) + 2 / (3 * lam) * np.sinh(length / lam)
    return np.cosh((length - x) / lam) / bottom


def disc_flight(rho, length, rng):
    """Cosine-law flight from a disc point at radius rho.
    Returns axial reach to the wall and radius at the opposite end plane."""
    u = 1.0 - rng.random(rho.size)
    cot = np.sqrt((1 - u) / u)
    pu = rho * np.cos(2 * np.pi * rng.random(rho.size))
    chord = -pu + np.sqrt(np.maximum(pu**2 + 0.25 - rho**2, 0))
    reach = chord * cot
    s = length / np.maximum(cot, 1e-12)
    end_radius = np.sqrt(np.maximum(rho**2 + 2 * pu * s + s * s, 0))
    return reach, np.minimum(end_radius, 0.5)


def ray_trace(r, length, count, rng, groups=20):
    """Floor hits per entering particle by tracing three-dimensional flights."""
    group = np.arange(count) % groups
    reach, end_radius = disc_flight(0.5 * np.sqrt(rng.random(count)),
                                    length, rng)
    on_floor = reach >= length
    z = np.minimum(reach, length)
    rho = end_radius
    hits = np.zeros(groups)
    while z.size:
        hits += np.bincount(group[on_floor], minlength=groups)
        keep = rng.random(z.size) >= r
        z, rho = z[keep], rho[keep]
        on_floor, group = on_floor[keep], group[keep]
        u = rng.random(z.size)
        phi = 2 * np.pi * rng.random(z.size)
        normal = np.sqrt(1.0 - u)
        axial = np.sqrt(u) * np.cos(phi)
        across2 = normal**2 + u * np.sin(phi) ** 2
        jump = normal * axial / across2
        new_z = z + jump
        new_floor = (new_z >= length) & ~on_floor
        part = (length - z[new_floor]) / jump[new_floor]
        cos2 = normal[new_floor] ** 2 / across2[new_floor]
        new_rho = rho.copy()
        new_rho[new_floor] = np.sqrt(
            np.maximum(0.25 - cos2 * part * (1 - part), 0))
        if on_floor.any():
            reach, _ = disc_flight(rho[on_floor], length, rng)
            new_z[on_floor] = length - reach
        inside = new_z > 0
        z = np.minimum(new_z[inside], length)
        rho, on_floor = new_rho[inside], new_floor[inside]
        group = group[inside]
    rates = hits / (count / groups)
    return rates.mean(), rates.std(ddof=1) / np.sqrt(groups)


# --- single flights: angular quadrature from the cosine law ---
second_moment = dblquad(
    lambda a, p: (np.cos(p) / np.tan(a)) ** 2 * np.sin(a) ** 2
    * np.cos(p) / np.pi,
    -np.pi / 2, np.pi / 2, 1e-9, np.pi - 1e-9)[0]
assert abs(second_moment - 2 / 3) < 1e-6
print(f"mean square axial flight: {second_moment:.6f} d^2")


def fraction_beyond(u):
    return dblquad(lambda a, p: np.sin(a) ** 2 * np.cos(p) / np.pi,
                   -np.pi / 2, np.pi / 2, 0,
                   lambda p: np.arctan(np.cos(p) / u),
                   epsabs=1e-12, epsrel=1e-8)[0]


for u in (0.3, 1.0, 5.0, 30.0):
    formula = passage(u) / (2 * np.sqrt(1 + u * u))
    assert abs(fraction_beyond(u) / formula - 1) < 1e-4
far = fraction_beyond(30.0)
assert abs(far * 8 * 30**3 - 1) < 0.01
print(f"one-way flights longer than 30 d: {far:.3e} of all flights")

# --- emergence of the exponential as r falls ---
# the grid (h = 0.1 d) lengthens each fitted lam by about 0.12 % and causes
# about half of the departure printed for r = 1e-4
deviations = []
for r in (1e-2, 1e-3, 1e-4):
    lam = decay_length(r)
    x, flux = open_pore(r, 12 * lam)
    xi = np.linspace(0.5, 4, 36)
    log_j = np.interp(xi * lam, x, np.log(flux))
    dev = np.max(np.abs(np.exp(log_j - log_j[0] + xi - xi[0]) - 1))
    j1, j3 = np.interp([lam, 3 * lam], x, np.log(flux))
    fitted = 2 * lam / (j1 - j3)
    deviations.append(dev)
    print(f"r={r:.0e}: d/sqrt(3r) = {lam:.3f} d, from integral equation "
          f"(1 to 3 lam) {fitted:.3f} d")
    print(f"   largest departure from exponential, 0.5 to 4 lam: "
          f"{100 * dev:.2f} %")
assert deviations[0] > deviations[1] > deviations[2]
assert deviations[2] < 0.05 and abs(fitted / lam - 1) < 0.03

# --- deep algebraic tail ---
r_tail = 1e-2
lam = decay_length(r_tail)
x, flux = open_pore(r_tail, 60 * lam)
for multiple in (20, 30):
    depth = multiple * lam
    value = np.exp(np.interp(depth, x, np.log(flux)))
    scaled = value * 8 * r_tail * depth**3
    print(f"tail r=0.01, x={multiple} lam: J/J0 = {value:.3e}, "
          f"over d^3/(8 r x^3) = {scaled:.3f}")
    print(f"   first-order factor 1+3 lam/x = {1 + 3 / multiple:.3f}")
# neglected terms are of order 24 (lam/x)^2, about 3 % at 30 lam
assert abs(scaled / (1 + 3 / multiple) - 1) < 0.06

# --- worked example: N atoms in a hole during AlN deposition ---
# r is the only wall loss here, so the flux profile is that of saturated walls;
# uptake on unsaturated walls lowers the floor flux until they fill
d_nm, depth_nm, r = 100.0, 3000.0, 1e-3
temperature, pressure_torr, mass_u = 573.0, 0.1, 14.007
L = depth_nm / d_nm
lam = decay_length(r)
lam_nm = lam * d_nm
speed = np.sqrt(8 * const.k * temperature
                / (np.pi * mass_u * const.atomic_mass))
diffusivity = speed * d_nm * 1e-9 / 3
loss_rate = r * speed / (d_nm * 1e-9)
print(f"example: d = {d_nm:.0f} nm, L = {depth_nm:.0f} nm, r = {r:.3f}, "
      f"T = {temperature:.0f} K, p = {pressure_torr:.1f} Torr")
print(f"decay length: {lam_nm:.0f} nm = {lam_nm / 1000:.3f} um; "
      f"L/lam = {L / lam:.3f}; d/lam = {1 / lam:.4f}")
print(f"mean speed {speed:.0f} m/s, D = {diffusivity * 1e4:.3f} cm2/s, "
      f"wall loss rate {loss_rate:.3e} 1/s")
x, wall, floor = closed_hole(r, L)
approx = diffusion_hole(x, r, L)
inner = x >= 2
worst = np.max(np.abs(approx[inner] / wall[inner] - 1))
# diffusion theory has relative errors of order d/lam
assert worst < 2 / lam
for depth in (500.0, 1500.0, 2500.0):
    exact_j = np.interp(depth / d_nm, x, wall)
    print(f"J/J0 at {depth:.0f} nm: integral equation {exact_j:.4f}, "
          f"diffusion {diffusion_hole(depth / d_nm, r, L):.4f}")
floor_diff = diffusion_hole(L, r, L)
assert abs(floor_diff / floor - 1) < 2 / lam
print(f"floor J/J0: integral equation {floor:.4f}, diffusion "
      f"{floor_diff:.4f}, without mouth term {1 / np.cosh(L / lam):.4f}")
print(f"largest diffusion error deeper than 2 d: {100 * worst:.2f} %")
print(f"exposure multiplier at floor, 1/(J/J0), saturated walls (otherwise a lower bound): {1 / floor:.2f}")
traced, error = ray_trace(r, L, 150000, np.random.default_rng(7))
assert abs(traced - floor) < 5 * error and error < 0.05 * floor
print(f"floor J/J0 by ray tracing: {traced:.4f} +- {error:.4f}")

# depth at which long flights double the exponential in an endless pore
x, flux = open_pore(r, 30 * lam)
exponential = np.exp(-x / lam) / (1 + 2 / (3 * lam))
cross = x[np.argmax((flux > 2 * exponential) & (x > lam))] / lam
assert 4 < cross < 20
print(f"endless pore, r=0.001: flux is twice the exponential at "
      f"{cross:.2f} lam = {cross * lam_nm / 1000:.1f} um")

# --- sizes of neglected effects (rough inputs are printed) ---
pressure = pressure_torr * const.torr
density = pressure / (const.k * temperature)
collision_nm = 0.37
free_path = 1 / (np.sqrt(2) * np.pi * (collision_nm * 1e-9) ** 2 * density)
print(f"gas mean free path (rough diameter {collision_nm} nm): "
      f"{free_path * 1e6:.0f} um = {free_path / (d_nm * 1e-9):.1e} d")
assert free_path > 100 * d_nm * 1e-9
k3, radical_share = 1e-32, 0.01
n_cm = density * 1e-6
gas_rate = k3 * n_cm * radical_share * n_cm
print(f"gas recombination (rough k={k3:.0e} cm6/s, {radical_share:.0%} "
      f"radicals): {gas_rate:.1e} 1/s, over wall rate "
      f"{gas_rate / loss_rate:.1e}")
print(f"gas transit time L^2/D: {(depth_nm * 1e-9)**2 / diffusivity * 1e6:.3f} us")
film_nm = 10.0
print(f"after {film_nm:.0f} nm film on the wall: lam = "
      f"{decay_length(r) * (d_nm - 2 * film_nm):.0f} nm")
uptake = 0.01
print(f"unsaturated surface, extra uptake {uptake}: lam = "
      f"{decay_length(r + uptake) * d_nm:.0f} nm")
specular = 0.1
runs = np.arange(1, 400)
weight = (1 - specular) * specular ** (runs - 1)
gain = (weight @ runs**2) / (weight @ runs)
assert abs(gain - (1 + specular) / (1 - specular)) < 1e-12
print(f"specular fraction {specular}: D x {gain:.3f}, lam = "
      f"{lam_nm * np.sqrt(gain):.0f} nm")
for other in (3e-4, 3e-3):
    print(f"if r = {other:.0e}: lam = {decay_length(other) * d_nm:.0f} nm, "
          f"floor J/J0 = {closed_hole(other, L)[2]:.4f}")
floor_slope = 3 * r / 4 * lam
print(f"floor loss, slope at floor times lam / J: {floor_slope:.4f}")
print("done: every assertion held")
```

It prints:

```
mean square axial flight: 0.666667 d^2
one-way flights longer than 30 d: 4.624e-06 of all flights
r=1e-02: d/sqrt(3r) = 5.774 d, from integral equation (1 to 3 lam) 5.799 d
   largest departure from exponential, 0.5 to 4 lam: 3.07 %
r=1e-03: d/sqrt(3r) = 18.257 d, from integral equation (1 to 3 lam) 18.297 d
   largest departure from exponential, 0.5 to 4 lam: 1.25 %
r=1e-04: d/sqrt(3r) = 57.735 d, from integral equation (1 to 3 lam) 57.823 d
   largest departure from exponential, 0.5 to 4 lam: 0.68 %
tail r=0.01, x=20 lam: J/J0 = 9.796e-06, over d^3/(8 r x^3) = 1.207
   first-order factor 1+3 lam/x = 1.150
tail r=0.01, x=30 lam: J/J0 = 2.683e-06, over d^3/(8 r x^3) = 1.115
   first-order factor 1+3 lam/x = 1.100
example: d = 100 nm, L = 3000 nm, r = 0.001, T = 573 K, p = 0.1 Torr
decay length: 1826 nm = 1.826 um; L/lam = 1.643; d/lam = 0.0548
mean speed 931 m/s, D = 0.310 cm2/s, wall loss rate 9.307e+06 1/s
J/J0 at 500 nm: integral equation 0.7408, diffusion 0.7549
J/J0 at 1500 nm: integral equation 0.4737, diffusion 0.4893
J/J0 at 2500 nm: integral equation 0.3600, diffusion 0.3742
floor J/J0: integral equation 0.3480, diffusion 0.3606, without mouth term 0.3728
largest diffusion error deeper than 2 d: 3.96 %
exposure multiplier at floor, 1/(J/J0), saturated walls (otherwise a lower bound): 2.87
floor J/J0 by ray tracing: 0.3438 +- 0.0064
endless pore, r=0.001: flux is twice the exponential at 10.26 lam = 18.7 um
gas mean free path (rough diameter 0.37 nm): 976 um = 9.8e+03 d
gas recombination (rough k=1e-32 cm6/s, 1% radicals): 2.8e-04 1/s, over wall rate 3.1e-11
gas transit time L^2/D: 0.290 us
after 10 nm film on the wall: lam = 1461 nm
unsaturated surface, extra uptake 0.01: lam = 550 nm
specular fraction 0.1: D x 1.222, lam = 2018 nm
if r = 3e-04: lam = 3333 nm, floor J/J0 = 0.6761
if r = 3e-03: lam = 1054 nm, floor J/J0 = 0.1051
floor loss, slope at floor times lam / J: 0.0137
done: every assertion held
```
